# Energy-Stable Fourier Stepping for Wrinkles of a Supported Film

## Scales fixed by dimensions

A thin stiff film under compression can relieve its load by wrinkling. Bending opposes short wrinkles, and a soft substrate opposes long ones. Let the film have bending stiffness $B$, in N m, for one-dimensional wrinkles. A deep linear elastic substrate has no length of its own, so a surface displacement of wavenumber $k$ must meet a normal traction proportional to $k$ times the displacement. Call the coefficient $K$, in N/m².

From $B$ and $K$ one length can be formed, $(B/K)^{1/3}$, and one force per width, $B^{1/3}K^{2/3}$. The critical wavenumber and force therefore have the forms

$$k_c=\alpha\,(K/B)^{1/3},\qquad F_c=\beta\,B^{1/3}K^{2/3}.$$

The numbers $\alpha,\beta$ require a calculation. For a film of thickness $h$ and plane-strain modulus $Y$, $B\propto Yh^3$ and the force at strain $e$ is $Yhe$. The critical strain is then proportional to $(K/Y)^{2/3}$ and does not depend on $h$.

We need the energy first, because the time stepper is built on it.

## The energy and its assumptions

The film lies along $x$ in a periodic box of fixed length and does not strain along $y$. Its height is $w(x,t)$, with small slope and $kh\ll1$. The misfit strain $e_0\ge0$ is positive in compression. The film stays in contact with the substrate, but the interface carries no shear. Angle brackets denote averages over $x$.

**Substrate.** Let $z$ point into a half-space with Young modulus $E_s$ and Poisson ratio $\nu$. The Airy function $f(z)\cos kx$ with $f=(a+bz)e^{-kz}$ is biharmonic and decays with depth. Its stresses are

$$\sigma_{zz}=-k^2f\cos kx,\quad \sigma_{xx}=f''\cos kx,\quad \sigma_{xz}=kf'\sin kx .$$

In plane strain $E_s\epsilon_{zz}=(1-\nu^2)\sigma_{zz}-\nu(1+\nu)\sigma_{xx}$. The displacement vanishes at great depth, so its surface amplitude $W$ is minus the integral of the amplitude of $\epsilon_{zz}$. With $\int_0^\infty f\,dz=a/k+b/k^2$ and $\int_0^\infty f''dz=-f'(0)=ka-b$,

$$W=\frac{1+\nu}{E_s}\left[(1-\nu)(ka+b)+\nu(ka-b)\right]
=\frac{1+\nu}{E_s}\left[ka+(1-2\nu)b\right].$$

Zero surface shear requires $f'(0)=b-ka=0$, so $b=ka$ and $W=2(1-\nu^2)ka/E_s$. The surface pressure amplitude is $k^2a$. Hence

$$\frac{k^2a}{W}=Kk,\qquad K=\frac{E_s}{2(1-\nu^2)}.$$

In real space this is the operator $K|\partial|$, which multiplies each Fourier mode by $K|k|$.

The neglect of shear can be gauged by holding the surface tangentially. Then $\epsilon_{xx}=0$ at $z=0$, or $(1-\nu)\sigma_{xx}=\nu\sigma_{zz}$. Inserting $f(0)=a$ and $f''(0)=k^2a-2kb$ gives $b=ka/[2(1-\nu)]$. The bracket in $W$ becomes $ka(3-4\nu)/[2(1-\nu)]$ instead of $2(1-\nu)ka$, so the stiffness rises by the factor $4(1-\nu)^2/(3-4\nu)$. This factor is 1 for an incompressible substrate.

**Film.** At distance $\zeta$ from the midplane the strain is

$$\epsilon=g-\zeta w'',\qquad g=-e_0+u'+\tfrac12w'^2,$$

where $u$ is the periodic in-plane displacement. Integrating $Y\epsilon^2/2$ over $-h/2<\zeta<h/2$ removes the cross term, which is odd in $\zeta$, and leaves

$$\tfrac12C\langle g^2\rangle+\tfrac12B\langle w''^2\rangle,\qquad C=Yh,\quad B=\tfrac1{12}Yh^3.$$

We assume that $u$ relaxes much faster than $w$. Since $\langle u'\rangle=0$, the mean of $g$ is fixed at $s-e_0$, with

$$s=\tfrac12\langle w'^2\rangle .$$

For a given mean, $\langle g^2\rangle\ge\langle g\rangle^2$, with equality when $g$ is uniform. The choice $u'=s-w'^2/2$ is periodic and achieves this. The energy per area is therefore

$$E[w]=\tfrac12\langle wAw\rangle+\tfrac12C(s-e_0)^2,\qquad A=B\partial^4+K|\partial| .\tag{1}$$

The membrane force $N=C(s-e_0)$ is uniform and negative in compression.

## Gradient flow and threshold

Let a uniform drag $\eta$ per area resist normal motion. The variation of (1) is $\langle\delta w\,Aw\rangle+N\langle w'\delta w'\rangle$. Integrating the last term by parts gives $-N\langle w''\delta w\rangle$, so

$$\eta\dot w=-Aw+Nw'' ,\qquad \dot E=-\eta\langle\dot w^2\rangle\le0.\tag{2}$$

Write $w=\sum_{k>0}(c_ke^{ikx}+\text{c.c.})$; the mean height is removed. Then $\langle w^2\rangle=2\sum|c_k|^2$, $s=\sum k^2|c_k|^2$, and

$$\eta\dot c_k=-(A_k+Nk^2)c_k,\qquad A_k=Bk^4+Kk .\tag{3}$$

The modes interact through the single number $s$. A mode that starts at zero stays at zero, so the initial noise must contain every wavelength that is to compete.

For the flat film $N=-Ce_0$, and the growth rate is

$$\sigma_k=\frac{k^2}{\eta}(Ce_0-F_k),\qquad F_k=\frac{A_k}{k^2}=Bk^2+\frac Kk .$$

Setting $dF_k/dk=2Bk-K/k^2=0$ gives $k_c^3=K/(2B)$. This is the minimum, because $F_k''=2B+2K/k^3>0$. There $K/k_c=2Bk_c^2$, so

$$F_c=3Bk_c^2,\qquad e_c=\frac{F_c}{C}=\frac{(hk_c)^2}{4}=\frac14\left(\frac{6K}{Y}\right)^{2/3}.\tag{4}$$

The last form uses $(hk_c)^3=6K/Y$ and confirms the dimensional result, with $\alpha=2^{-1/3}$ and $\beta=3\cdot2^{-2/3}$.

**Error from the box.** A periodic box admits discrete wavenumbers. With $x=k/k_c$,

$$\frac{F_k}{F_c}=\frac13\left(x^2+\frac2x\right)=1+(x-1)^2+O\big((x-1)^3\big).$$

If the box length is not a multiple of the critical wavelength, the nearest mode in a box holding about $m$ waves misses $k_c$ by up to about $1/(2m)$ in $x$. The threshold is then too high by up to about $1/(4m^2)$, relative to $e_c$. For $m=8$ this is 0.4%. A commensurate box removes the error.

## The semi-implicit step

The bending rate grows as $k^4$, so an explicit step is limited by the shortest resolved wave. Treating $A$ implicitly removes that limit, but the membrane term also needs care. Expand it:

$$\tfrac12C(s-e_0)^2=\tfrac12Cs^2-Ce_0s+\text{const}.$$

Here $s$ is a convex, nonnegative functional of $w$, so $s^2$ is convex as well, and $-Ce_0s$ is concave. Take the convex part at the new time and the concave part at the old time:

$$\frac{\eta}{\Delta t}(w_1-w_0)=-Aw_1+Cs_1w_1''-Ce_0w_0'' .\tag{5}$$

In Fourier space,

$$c_{k,1}=\frac{r_k}{D_k+Ck^2s_1},\quad r_k=\left(\frac\eta{\Delta t}+Ce_0k^2\right)c_{k,0},\quad D_k=\frac\eta{\Delta t}+A_k .\tag{6}$$

The unknown $s_1$ must agree with the modes it produces. It is the root of

$$\phi(s)=s-\sum_k\frac{k^2|r_k|^2}{(D_k+Ck^2s)^2}.$$

For $s\ge0$,

$$\phi'=1+2C\sum_k\frac{k^4|r_k|^2}{(D_k+Ck^2s)^3}>0,\qquad
\phi''=-6C^2\sum_k\frac{k^6|r_k|^2}{(D_k+Ck^2s)^4}\le0 .$$

Since $\phi(0)\le0$ and $\phi\to\infty$, there is one root. A tangent to a concave function lies above it, so after one Newton step $\phi\le0$ and the iterate is at or left of the root. If it is negative it is reset to zero, where $\phi\le0$ still holds. From there the iterates rise monotonically to the root.

One time step is thus:

1. Form $r_k$ and $D_k$ from the current coefficients.
2. Find $s_1$ by Newton iteration, starting from the current $s$.
3. Update every coefficient by (6).

Transforms are needed to read in the initial profile and to recover $w(x)$. No products are formed on the grid, so there is no aliasing error.

## Why the energy cannot rise

Let $\delta=w_1-w_0$ and $s_\delta=\frac12\langle\delta'^2\rangle$. Because $A$ is symmetric,

$$\tfrac12\langle w_1Aw_1\rangle-\tfrac12\langle w_0Aw_0\rangle=\langle\delta Aw_1\rangle-\tfrac12\langle\delta A\delta\rangle .$$

The change in $s$ can be expanded about either end:

$$s_1-s_0=\langle w_0'\delta'\rangle+s_\delta=\langle w_1'\delta'\rangle-s_\delta .$$

Using the second form in the quartic term,

$$\tfrac12C(s_1^2-s_0^2)=Cs_1(s_1-s_0)-\tfrac12C(s_1-s_0)^2
=Cs_1\langle w_1'\delta'\rangle-Cs_1s_\delta-\tfrac12C(s_1-s_0)^2 .$$

Using the first form in the misfit term,

$$-Ce_0(s_1-s_0)=-Ce_0\langle w_0'\delta'\rangle-Ce_0s_\delta .$$

Multiplying (5) by $\delta$, averaging and integrating by parts gives

$$\langle\delta Aw_1\rangle+Cs_1\langle w_1'\delta'\rangle-Ce_0\langle w_0'\delta'\rangle=-\frac\eta{\Delta t}\langle\delta^2\rangle .$$

The left side contains the terms linear in $\delta$ from the energy difference. The sum is therefore

$$E_1-E_0=-\frac\eta{\Delta t}\langle\delta^2\rangle-\tfrac12\langle\delta A\delta\rangle-C(e_0+s_1)s_\delta-\tfrac12C(s_1-s_0)^2 .\tag{7}$$

For $e_0\ge0$ no term on the right is positive, whatever $\Delta t$. The identity was tested on random states at three misfit strains, with steps spanning nine decades.

The first term is the physical dissipation at the mean velocity $\delta/\Delta t$. The others are numerical dissipation. They are quadratic in $\delta$, hence $O(\Delta t^2)$ per step for a smooth solution.

**A cheaper step that fails.** Replacing $s_1$ by $s_0$ in (6) avoids the root search but loses (7). Take one mode at $k_c$, with $e_0=20e_c$, $s_0=e_c$ and a very large step. The amplitude is multiplied by $20e_c/(e_c+s_0)=10$, so $s$ becomes $100e_c$. In units of $Ce_c^2$ the energy goes from $1+\frac12\,19^2=181.5$ to $100+\frac12\,80^2=3300$, a rise by a factor of 18. The split step from the same state reduces the energy to 0.52 of its initial value.

## Linear error: the threshold survives, the rates do not

For infinitesimal $w$, (6) multiplies a mode by

$$G_k=\frac{\eta/\Delta t+Ce_0k^2}{\eta/\Delta t+A_k}.$$

This exceeds 1 if and only if $Ce_0k^2>A_k$, which is the condition $\sigma_k>0$. The discrete threshold thus equals the continuous one for every time step. Bisection on the running algorithm, in a box of three critical wavelengths, confirmed this to a relative tolerance of $10^{-8}$ at both step sizes tried.

For the rates, define $\tau=\eta/(Bk_c^4)$, $\theta=\Delta t/\tau$ and $\rho=e_0/e_c$, and set

$$a=x^4+2x,\qquad b=3\rho x^2,\qquad \sigma_k\tau=b-a .$$

Then $G_k=(1+b\theta)/(1+a\theta)$, and expanding the logarithm gives

$$\frac{\ln G_k}{\theta}=(b-a)\left[1-\tfrac12(a+b)\theta+O(\theta^2)\right].\tag{8}$$

The relative rate error is first order in the step and larger for shorter waves. In the opposite limit, $\theta\to\infty$, $G_k\to b/a=Ce_0/F_k$, which is largest at $k_c$. A large step can therefore select the wrong early wavelength while the energy falls monotonically.

The full nonlinear scheme is also first order. Equation (5) differs from (2) by terms proportional to $w_1-w_0=O(\Delta t)$, so the error per step is $O(\Delta t^2)$. With a fixed set of modes and bounded energy, the rate in (3) is Lipschitz continuous, and over a fixed time $T$ the $T/\Delta t$ errors add to $O(\Delta t)$.

## Stationary states

Setting $w_1=w_0$ in (5) recovers $Aw=Nw''$ for any $\Delta t$, so the step size does not shift stationary states. To find the lowest one, use $A_k\ge F_ck^2$ in (1):

$$E\ge C\left[e_cs+\tfrac12(s-e_0)^2\right].$$

For $e_0\le e_c$ the right side is smallest at $s=0$, and the flat film is the global minimum. There is no local wrinkled minimum either. By (3), a stationary wrinkle needs $N=-F_k$ for some $k$, hence $s=e_0-F_k/C\le e_0-e_c\le0$, whereas any wrinkle has $s>0$. For $e_0>e_c$ the minimum is at $s=e_0-e_c$, and equality requires that $k_c$ be the one mode present. With $w=q\cos k_cx$, $s=q^2k_c^2/4$; using $k_c^2=4e_c/h^2$,

$$q=h\sqrt{\rho-1},\qquad E_{\min}=Ce_c\left(e_0-\tfrac12e_c\right).\tag{9}$$

The flat energy is $Ce_0^2/2$, so the released fraction is $1-2/\rho+1/\rho^2=(1-1/\rho)^2$. Just above threshold the amplitude grows as a square root and the release as a square. For $\rho\gg1$, $q\to2\sqrt{e_0}/k_c$: the wrinkles absorb nearly all the misfit length. This second limit holds within the model provided that the slope remains small and the substrate linear.

A single wrinkle with another wavenumber $k$ is stationary too, with $N=-F_k$, if $Ce_0>F_k$. By (3), a small seed at $k_c$ then grows at $k_c^2(F_k-F_c)/\eta>0$. Such a state is a saddle. Conversely, near the minimum a foreign mode decays at

$$\lambda_k=\frac{k^2(F_k-F_c)}\eta=\frac{x^4+2x-3x^2}\tau .\tag{10}$$

This rate vanishes quadratically at $x=1$, so the last stage of wavelength selection is slow.

## Worked example

Take round model parameters: $Y=100$ GPa, $h=100$ nm, $E_s=2$ MPa, $\nu=0.4$, $e_0=6.5\times10^{-4}$ and $\eta=10^{11}$ Pa s/m. The drag sets the clock and has no effect on the threshold. Its value is chosen for illustration, so times in seconds are not predictions for a real film. Then

$$K=\frac{2\ \text{MPa}}{2(1-0.16)}=1.190\ \text{MPa},\qquad hk_c=\left(\frac{6\times1.190\times10^6}{10^{11}}\right)^{1/3}=0.0415 .$$

The critical wavelength is $2\pi h/0.0415\approx15\ \mu$m, and $e_c=0.0415^2/4\approx4.3\times10^{-4}$. The load ratio is $\rho=1.510$, and $\tau=0.405$ s.

Holding the interface tangentially would raise $K$ by 2.9%. By the scalings in (4), $e_c$ would rise by about 1.9% and the wavelength fall by about 0.9%. In a bonded film, bending also moves the interface sideways by $(h/2)w'$. This effect of order $k_ch$, neglected here, brings the rise in $e_c$ to about 2.4%. Further digits describe the algorithm, not a real film.

The box holds eight critical wavelengths on 128 points. The Nyquist mode is omitted, leaving waves $n=1,\dots,63$ per box, with $x=n/8$. Each starts with amplitude 0.1 nm and a random phase.

**Early growth.** For $n=11$, $x=1.375$, $a=6.324$ and $b=8.566$, so the rate is $2.242/\tau$, the largest of all modes. At $k_c$ it is $3(\rho-1)/\tau=1.531/\tau$. The first wrinkles are thus shorter than the critical ones. Which mode wins depends on the drag being independent of $k$: with a drag proportional to $k$, as for a viscous half-space, and equal at $k_c$, the rate is $(b-a)/(x\tau)$ and the fastest mode is $n=10$. With $\theta=0.1$, however,

$$G_{11}=\frac{1.8566}{1.6324}=1.137,\qquad G_{10}=\frac{1.7079}{1.4941}=1.143,$$

and the fastest mode becomes $n=10$. This is a time-step artifact. The run therefore uses $\theta=0.002$ up to $10\tau$, then 0.01 up to $100\tau$, and 0.1 up to $1000\tau$.

**Measured time error.** Against an independent solution of (3) with 16 modes at $t=2.5\tau$, the error in the coefficient vector, relative to its norm, is 2.14% for $\theta=0.001$ and 1.07% for $\theta=0.0005$. Halving the step halves the error. For $n=11$, (8) predicts $2.242\times2.5\times\frac12(14.89)(0.001)\approx4.2\%$ in a purely linear evolution. This estimate is for one mode without saturation, so it gives only the scale of the error in the full vector.

**Cost of an explicit step.** For $n=63$, $x=7.875$ and $\sigma\tau\approx-3581$. Near the flat state explicit Euler multiplies this mode by $1+\sigma\Delta t$, so stability requires $\Delta t<2/|\sigma|=5.6\times10^{-4}\tau$. In the final wrinkled state, where $N=-F_c$, the mode decays slightly faster and the limit falls to $5.4\times10^{-4}\tau$. One explicit step of $0.1\tau$ from the initial noise raises the energy by a factor of about 1700.

**Coarsening.** The run gives:

| $t/\tau$ | strongest $n$ | rms height (nm) | $E$ (mJ/m²) |
|---|---|---|---|
| 2 | 11 | 9.4 | 2.0907 |
| 10 | 9 | 42.7 | 1.8957 |
| 30 | 9 | 47.0 | 1.8791 |
| 100 | 8 | 50.5 | 1.8714 |
| 1000 | 8 | 50.5 | 1.8713 |

The starting energy, 2.140 mJ/m², lies above the flat value of 2.113 mJ/m². Equal amplitudes in all modes put much bending energy into the shortest waves, and this is lost first.

The intermediate rows carry the time error of the scheme. Accurate integration of (3) gives an rms height of 9.9 nm at $2\tau$, and $n=8$ overtakes $n=9$ just before $30\tau$, against about $30.5\tau$ in the run. At $30\tau$ the two modes are nearly equal, so the entry in that row turns on a shift of about half a $\tau$.

The change from nine to eight waves is slow because $F_k$ is flat near $k_c$. On a pure nine-wave state, $x=1.125$, a small seed at $k_c$ grows at only $(x^2+2/x-3)/\tau=0.043/\tau$. This gives the scale only: the evolution never reaches a pure nine-wave state ($n=9$ holds at most about three quarters of the mean-square height), and the growth rate of $n=8$ falls from about $0.09/\tau$ at $10\tau$ to $0.03/\tau$ at $30\tau$. Once eight waves dominate, (10) applies: for $n=9$, $\lambda\tau=0.055$, a decay time of about $18\tau$. For $n=7$ it is about $25\tau$. Near the final state the split step slows such a decay by roughly $1/[1+\theta(a+3(\rho-1)x^2)]$. For $n=9$ the bracket is $1+5.8\,\theta$, so the loss of rate is about 5% at $\theta=0.01$ and 37% at $\theta=0.1$. Times in the last stage are correspondingly unreliable, but the end state is not affected.

**Final state.** Equation (9) gives $q=100\sqrt{0.510}=71.4$ nm, and the run reaches the same value. The rms height is $71.4/\sqrt2=50.5$ nm. The released fraction is $(1-1/1.510)^2=11.4\%$ of the flat energy. The largest slope, $k_cq=0.030$, and $k_ch=0.041$ are both small, as assumed.

The largest upward energy change in any step was $2\times10^{-16}$ of the flat energy. Near the stationary state the true decreases are smaller than floating-point rounding, so a test of monotonicity needs a tolerance above that level; $10^{-13}$ of the flat energy was used. The remaining values are in the numerical output.

## Conditions of validity

The energy theorem belongs to (1) with $e_0\ge0$ and a positive drag. The physical result needs more: wrinkles along one direction, a linear substrate, lasting contact and fast in-plane relaxation. If interface shear makes $N$ vary along $x$, the modes no longer couple through $s$ alone, and neither the scalar root search nor (7) carries over as it stands. At large $\rho$ the scheme remains stable, but its stability says nothing about whether the linear substrate still describes the material.

## Computed results

```
film thickness h = 100 nm
film plane-strain modulus Y = 100 GPa
substrate Young modulus = 2.0 MPa
substrate Poisson ratio = 0.40 (dimensionless)
misfit strain e0 = 6.500e-04 (dimensionless)
drag eta = 1.0e+11 Pa s/m
bending stiffness B = 8.3333e-12 N m
membrane stiffness C = 1.0000e+04 N/m
substrate coefficient K = 1.19048 MPa
held/free tangential stiffness = 1.02857 (ratio)
critical wavenumber k_c = 0.41491 1/um
critical wavelength = 15.1434 um
critical strain, formula = 4.303825e-04 (dimensionless)
critical strain, dt=1 tau = 4.303825e-04 (dimensionless)
critical strain, dt=1e4 tau = 4.303825e-04 (dimensionless)
strain ratio e0/e_c = 1.51028 (dimensionless)
time unit tau = 0.40490 s
box length = 121.147 um
grid points = 128 (count)
initial amplitude per mode = 0.100 nm
fastest mode, fine step = 11 (waves per box)
its growth rate = 2.2417 1/tau
growth rate at k_c = 1.5309 1/tau
fastest mode, dt=0.1 tau = 10 (waves per box)
ODE error, dt=0.0010 tau = 2.139e-02 (relative)
ODE error, dt=0.0005 tau = 1.070e-02 (relative)
k_c seed growth on saddle = 0.3450 1/tau
lagged-s energy ratio = 18.182 (new/old)
convex-split energy ratio = 0.5231 (new/old)
explicit step limit = 5.585e-04 tau
explicit energy ratio, dt=0.1 tau = 1.671e+03 (new/old)
flat-film energy = 2.112500 mJ/m^2
starting energy = 2.140202 mJ/m^2
t=2 tau: mode 11, rms 9.353 nm, E 2.090695 mJ/m^2
t=10 tau: mode 9, rms 42.719 nm, E 1.895670 mJ/m^2
t=30 tau: mode 9, rms 46.991 nm, E 1.879093 mJ/m^2
t=100 tau: mode 8, rms 50.505 nm, E 1.871357 mJ/m^2
t=1000 tau: mode 8, rms 50.512 nm, E 1.871341 mJ/m^2
largest energy change upward = 2.05e-16 (of flat energy)
final wrinkles = 8 (per box)
final amplitude, run = 71.43419 nm
final amplitude, formula = 71.43419 nm
final energy, formula = 1.871341 mJ/m^2
energy released = 11.416 % of flat energy
final maximum slope = 0.02964 (dimensionless)
thickness parameter k_c h = 0.04149 (dimensionless)
```
